Dear colleague,

The simple formula for the electronic modes you want to fit in TbVO$_4$ assumes fast phonons. Dropping that assumption lowers the soft-mode frequency by a fraction that stays finite at the transition, but leaves the transition temperature $T_D$ unchanged.

**Where it enters.** Set $\hbar=1$. Model each ion as a pseudospin (Pauli matrices $\sigma$) with levels $\pm\Delta$, coupled with strength $K(q)>0$ to one undamped phonon branch:

$$H=\Delta\sum_n\sigma_n^x+\sum_q\left[\tfrac12\left(P_qP_{-q}+\omega_q^2Q_qQ_{-q}\right)-\omega_q\sqrt{K(q)}\,Q_q\sigma^z_{-q}\right].$$

Above $T_D$, $\langle\sigma^x\rangle=-s$ with $s=\tanh(\Delta/k_BT)$. Write $m=\langle\sigma_q^z\rangle$ and $Q=\langle Q_q\rangle$. In the random-phase approximation each ion evolves under $\Delta\sigma^x-h\sigma^z$, with mean field $h_q=\omega_q\sqrt K\,Q-\nu m$. Here $\nu$, the zone average of $K$, removes the ion's static action on itself; I keep it frequency independent throughout. The linearised equations of motion are

$$\ddot m=-4\Delta^2m+4\Delta s\,h_q,\qquad \ddot Q=-\omega_q^2Q+\omega_q\sqrt K\,m,$$

so the mode frequencies $\omega_-<\omega_+$ solve

$$(\omega^2-\omega_q^2)(\omega^2-4\Delta^2-4\Delta\nu s)=4\Delta sK\omega_q^2.\tag{1}$$

Assuming fast phonons means discarding $\ddot Q$. Then $Q=\sqrt K\,m/\omega_q$ and $h_q=Jm$ with $J=K-\nu$, and the electronic frequency is

$$\omega_0^2=4\Delta(\Delta-Js).$$

Take the $q$ at which $J$ is largest, and suppose $J>\Delta$. Then $\omega_0$ vanishes at $Js=\Delta$, which defines $T_D$.

**The correction.** Keeping the lattice inertia, rearrange (1) as

$$\omega_-^2\left[1+\frac{\eta}{1-\omega_-^2/\omega_q^2}\right]=\omega_0^2,\qquad \eta=\frac{4\Delta sK}{\omega_q^2}.\tag{2}$$

For $\eta\ll1$ and $\omega_0\ll\omega_q$, iteration gives

$$\omega_-^2=\omega_0^2\left[1-\eta+\eta\left(\eta-\frac{\omega_0^2}{\omega_q^2}\right)+O(\omega_q^{-6})\right].$$

To first order the frequency falls by the fraction $\eta/2$.

The product of the roots of (1) is

$$\omega_-^2\omega_+^2=\omega_0^2\omega_q^2,\tag{3}$$

so $\omega_-$ vanishes together with $\omega_0$, and $T_D$ does not move. As $T\to T_D$, however, (2) gives, for any size of $\eta$,

$$\frac{\omega_-^2}{\omega_0^2}\to\frac1{1+\eta_D},\qquad \eta_D=\frac{4\Delta^2K}{J\omega_q^2}.$$

The slope of $\omega_-^2$ against temperature at $T_D$ is reduced by this same factor. A slow mode therefore does not suffice for the simple formula: $\eta$ must be small too.

**How large.** For your setting I assume $\Delta=$ 1 meV, $K=$ 4 meV, $\nu=$ 1 meV and the three phonon energies tabulated below. The results belong to this model and are not measured properties of TbVO$_4$. The model has $T_D=$ 33.5 K, and at 50 K it has $\omega_0=$ 1.12 meV. The fractional lowering $1-\omega_-/\omega_0$ is:

| $\omega_q$ (meV) | First order, 50 K | From (1), 50 K | Limit $T\to T_D$ |
|---|---|---|---|
| 20 | 0.456 % | 0.454 % | 0.660 % |
| 10 | 1.82 % | 1.80 % | 2.56 % |
| 5 | 7.30 % | 6.86 % | 9.22 % |

For the stiffest phonon the correction is below one percent at both temperatures. For the softest, the slope of $\omega_-^2$ at $T_D$ is 18 % below the fast-phonon value.

You can obtain the correction from the upper mode. By (3), $\omega_-/\omega_0=\omega_q/\omega_+$. For temperature-independent parameters and $\omega_q>2\Delta$, (1) shows that $\omega_+\to\omega_q$ at high temperature, where $s\to0$. Multiply your measured $\omega_-$ by the ratio of $\omega_+$ to that limit, and within this model the product is the $\omega_0$ to be fitted.